# Krylov solvers for the Sternheimer equation at real and complex frequencies: a program that tests the result

```python
# Krylov solution of the Sternheimer equation (A - z) x = f, A = H - e_v on the
# conduction space, spectrum in [a,b], c=(a+b)/2, d=(b-a)/2, t=(z-c)/d, |f|=1.
# Under test: CG/COCG residual = 1/|pi_k(z)| (pi_k orthonormal polynomials of the
# spectral measure of f); minimal residual MR^-2 = sum_j |pi_j(z)|^2;
# sqrt(m/sum|U_j(t)|^2) <= MR_k <= 1/sinh(k lnR), R+1/R=(|z-a|+|z-b|)/d;
# lnR ~ eta/s, s=sqrt((w-a)(b-w)), inside the band; lnR ~ sqrt(eta/d) at w=a.
# Model: ring, on-site +-Delta, hopping tau, top valence state, local perturbation
# on a -Delta site. z = w + i eta or i u. Hartree atomic units.
import numpy as np
from numpy.polynomial.chebyshev import chebval
from scipy.integrate import quad
from scipy.constants import physical_constants

HA_EV = physical_constants["Hartree energy in eV"][0]
Delta, tau, w0, EPS = 0.1, 1.0, 0.5, 1e-6
emax = np.sqrt(Delta**2 + 4*tau**2)
a, b = 2*Delta, Delta + emax
c, d = (a + b)/2, (b - a)/2
s0 = np.sqrt((w0 - a)*(b - w0))

def lnR(z):
    return float(np.arccosh((abs(z - a) + abs(z - b))/(2*d)))

def cheb_u(z, K):
    th = np.arccosh(complex((z - c)/d))
    return np.sinh(np.arange(1, K + 2)*th)/np.sinh(th)

def cocg(apply, f, z, tol, kmax, true=False):
    """CG with the bilinear product; ordinary CG when z is real."""
    r = f.astype(complex if isinstance(z, complex) else float)
    x = np.zeros_like(r); p = r.copy(); rho = r @ r
    res, piv, F = [np.linalg.norm(r)], [], [0.0]
    for _ in range(kmax):
        Ap = apply(p) - z*p
        D = (p @ Ap)/rho
        piv.append(D)
        x = x + p/D; r = r - Ap/D
        if true:
            Ax = apply(x) - z*x
            res.append(np.linalg.norm(f - Ax)); F.append(0.5*(x @ Ax) - f @ x)
        else:
            res.append(np.linalg.norm(r))
        if res[-1] < tol:
            break
        new = r @ r; p = r + (new/rho)*p; rho = new
    return x, np.array(res), np.array(piv), np.array(F)

def lanczos(apply, f, K):
    Q = np.zeros((len(f), K + 1)); Q[:, 0] = f
    al, be = np.zeros(K), np.zeros(K)
    for j in range(K):
        v = apply(Q[:, j]); al[j] = Q[:, j] @ v
        for _ in range(2):
            v = v - Q[:, :j+1] @ (Q[:, :j+1].T @ v)
        be[j] = np.linalg.norm(v); Q[:, j+1] = v/be[j]
    return al, be, Q

def ortho_poly(al, be, z):
    P = [1.0 + 0j]; prev = 0.0
    for j in range(len(al)):
        nxt = ((z - al[j])*P[j] - prev)/be[j]
        prev = be[j]*P[j]; P.append(nxt)
    return np.array(P)

def ritz(al, be, k):
    return np.linalg.eigvalsh(np.diag(al[:k]) + np.diag(be[:k-1], 1) + np.diag(be[:k-1], -1))

def ring_measure(N):
    m = np.arange(N//4)
    e = np.sqrt(Delta**2 + 4*tau**2*np.cos(2*np.pi*m/N)**2)
    w = np.where(m == 0, 1.0, 2.0)*(1 - Delta/e)
    return e + Delta, np.sqrt(w/w.sum()), w.sum()*np.pi/N

def first_below(arr, tol):
    assert arr.min() < tol
    return int(np.argmax(arr < tol))

print(f"Delta={Delta} Ha tau={tau} Ha w={w0} Ha ({w0*HA_EV:.3f} eV) target={EPS:g}")
print(f"a={a:.4f} Ha ({a*HA_EV:.3f} eV) b={b:.6f} c={c:.6f} d={d:.6f} s={s0:.6f} Ha")

# ---- real-space ring
N = 400
H = np.diag(Delta*(-1.0)**np.arange(N))
idx = np.arange(N); H[idx, (idx+1) % N] = -tau; H[(idx+1) % N, idx] = -tau
ev, V = np.linalg.eigh(H); nv = N//2
Pv = V[:, :nv] @ V[:, :nv].T
A = H - ev[nv-1]*np.eye(N) + b*Pv
g = np.zeros(N); g[1] = V[1, nv-1]
f = -(g - Pv @ g); f /= np.linalg.norm(f)
Ec = ev[nv:] - ev[nv-1]
assert abs(Ec[0] - a) < 1e-10 and abs(Ec[-1] - b) < 1e-10
Es, fs, _ = ring_measure(N)
zt = w0 + 0.02j
assert abs(f @ np.linalg.solve(A - zt*np.eye(N), f) - np.sum(fs**2/(Es - zt))) < 1e-9
K = 20
al, be, _ = lanczos(lambda v: Es*v, fs, K)
_, _, Q = lanczos(lambda v: A @ v, f, K)
assert be.max() <= d

def mr_lstsq(z, k):
    B = (A - z*np.eye(N)) @ Q[:, :k]
    return np.linalg.norm(f - B @ np.linalg.lstsq(B, f.astype(B.dtype), rcond=None)[0])

for z in (0.1, w0, zt, 0.5j):
    P = np.abs(ortho_poly(al, be, z))
    _, res, piv, F = cocg(lambda v: A @ v, f, z, 0.0, K, true=True)
    assert np.allclose(res, 1/P, rtol=1e-6, atol=1e-12)
    mr = np.array([mr_lstsq(z, k) for k in range(1, K + 1)])
    assert np.allclose(mr, np.cumsum(P**2)[1:]**-0.5, rtol=1e-6, atol=1e-12)
    if not isinstance(z, complex):
        assert np.allclose(np.diff(F), -res[:-1]**2/(2*piv), rtol=1e-6, atol=1e-9)
        neg = int((piv < 0).sum())
        assert neg == int((ritz(al, be, K) < z).sum()) and (neg > 0) == (z > a)
        print(f"N={N} w={z} Ha: negative pivots in {K} CG steps={neg}, max residual={res.max():.3f}")
wb = float(ritz(al, be, 5)[0])
with np.errstate(all="ignore"):
    piv = cocg(lambda v: A @ v, f, wb, 0.0, 5)[2]
dist = np.abs(np.linalg.eigvalsh(A) - wb).min()
assert abs(piv[4]) < 1e-9 and np.abs(piv[:4]).min() > 1e-3 and dist > 1e-6
assert abs(mr_lstsq(wb, 5)/mr_lstsq(wb, 4) - 1) < 1e-8
print(f"breakdown at step 5: w={wb:.6f} Ha, |pivot|={abs(piv[4]):.0e} Ha, nearest level (shifted valence levels included) {dist:.5f} Ha away")
print(f"  MR residual steps 4,5: {mr_lstsq(wb, 4):.6f} {mr_lstsq(wb, 5):.6f}")
for u in (0.0, 0.5, 2.0):
    assert abs(np.linalg.cond(A - 1j*u*np.eye(N))/np.sqrt((b*b+u*u)/(a*a+u*u)) - 1) < 1e-8

# ---- uniform chain (semicircle measure), ellipse formula, Bernstein inequality
L = 200
C = c*np.eye(L) + d/2*(np.eye(L, k=1) + np.eye(L, k=-1))
xg = np.cos(np.linspace(0, np.pi, 8001)); rng = np.random.default_rng(1)
for z in (w0, zt):
    res = cocg(lambda v: C @ v, np.eye(L)[0], z, 0.0, 40, true=True)[1]
    assert np.allclose(res, 1/np.abs(cheb_u(z, 40)), rtol=1e-6)
for z in (0.1, zt, 0.5j, a + 0.01j):
    t = complex((z - c)/d); th = np.arccosh(t)
    assert np.log(np.abs(np.roots([1, -2*t, 1])).max()) - lnR(z) < 1e-10
    assert abs(th.real - lnR(z)) < 1e-10
    polys = [rng.normal(size=21) + 1j*rng.normal(size=21) for _ in range(5)]
    polys.append(np.conj(np.cosh(np.arange(21)*th)))
    for co in polys:
        assert abs(chebval(t, co)) <= 1.001*np.exp(20*lnR(z))*np.abs(chebval(xg, co)).max()
kap = (b - 0.1)/(a - 0.1)
assert abs(np.log((kap**.5 + 1)/(kap**.5 - 1)) - lnR(0.1)) < 1e-12

# ---- large ring: density of the measure and comparison constant m
NL = 80000
E, fl, Z = ring_measure(NL)
smooth = lambda e: 1/np.sqrt((e + Delta)*(e + emax))
opts = dict(weight="alg", wvar=(0.5, -0.5))
assert abs(quad(smooth, Delta, emax, **opts)[0]/Z - 1) < 1e-7
assert abs(quad(lambda e: smooth(e)/(e + Delta - 0.1), Delta, emax, **opts)[0]/Z
           - np.sum(fl**2/(E - 0.1))) < 1e-6
eg = np.linspace(Delta, emax, 20001)[:-1]
m = (np.pi*d*d/(2*Z)*smooth(eg)/(emax - eg)).min()
spacing = lambda X: np.abs(np.diff(X))[np.argmin(np.abs(X[:-1] - w0))]
print(f"N={NL}: levels={len(E)}, spacing at w={spacing(E):.2e} Ha, Z={Z:.5f}, m={m:.4f}")

def study(z):
    x, res, piv, _ = cocg(lambda v: E*v, fl, z, 1e-8, 6000)
    assert np.linalg.norm(fl - (E - z)*x) < 2e-8
    mr = np.cumsum(res**-2.0)**-0.5
    k = np.arange(1, len(res)); g_ = lnR(z)
    assert np.all(mr[1:] <= 1/np.sinh(k*g_))
    low = np.sqrt(m/np.cumsum(np.abs(cheb_u(z, len(res) - 1))**2))
    assert np.all(mr >= low)
    k1, k2 = first_below(res, 1e-4), len(res) - 1
    rate = np.log(res[k1]/res[k2])/(k2 - k1)
    assert abs(rate/g_ - 1) < 5e-3
    assert abs(mr[-1]/res[-1]/np.sqrt(1 - np.exp(-2*g_)) - 1) < 2e-3
    eta = complex(z).imag
    if eta > 0:
        assert piv.imag.max() <= -eta*(1 - 1e-9) and res.max() <= max(1.0, d/eta)
    cond = max(abs(a - z), abs(b - z))/min(abs(a - z), np.abs(E - z).min())
    nG, nM = first_below(res, EPS), first_below(mr, EPS)
    nup = int(np.ceil(np.arcsinh(1/EPS)/g_))
    zc = complex(z)
    print(f"{zc.real:5.2f} {zc.imag:6.3f} | {cond:7.2f} {g_:.5f} {rate:.5f} | {nG:4d} {nM:4d} "
          f"{first_below(low, EPS):4d} {nup:4d} | {res.max():.2f}")
    return nG, rate, cond

print("Re z, Im z (Ha) | kappa lnR measured_rate | n_Galerkin n_MR n_lower n_upper | max residual")
print("real frequency below the gap (CG)")
nreal = [study(z)[0] for z in (-0.5, 0.0, 0.1, 0.19)]
assert all(np.diff(nreal) > 0)
print("imaginary frequency (COCG)")
out = [study(1j*u) for u in (0.1, 0.5, 1.0, 2.0)]
assert all(np.diff([nreal[1]] + [o[0] for o in out]) <= 0) and out[-1][0] < nreal[1]
assert all(np.diff([o[1] for o in out]) > 0)
etas = (0.08, 0.04, 0.02, 0.01, 0.005)
print("above the gap with broadening (COCG)")
out = [study(w0 + 1j*e) for e in etas]
for o, e in zip(out, etas):
    assert abs(o[1]*s0/e - 1) < 0.02 and abs(o[2]*e/abs(b - w0 - 1j*e) - 1) < 0.01
ratios = [out[i+1][0]/out[i][0] for i in range(4)]
assert all(1.9 < r < 2.1 for r in ratios)
print("  eta/s:", " ".join(f"{e/s0:.5f}" for e in etas))
print("  law s ln(1/target)/eta:", " ".join(f"{s0*np.log(1/EPS)/e:.0f}" for e in etas))
print("  n ratio on halving eta:", " ".join(f"{r:.3f}" for r in ratios))
print(f"  eta=0.01 Ha = {0.01*HA_EV:.4f} eV; ln(1/target)={np.log(1/EPS):.4f}")
print("at the threshold w=a (COCG)")
out = [study(a + 1j*e) for e in etas]
for o, e in zip(out, etas):
    assert abs(o[1]/np.sqrt(e/d) - 1) < 0.02
ratios = [out[i+1][0]/out[i][0] for i in range(4)]
assert all(1.3 < r < 1.45 for r in ratios)
print("  sqrt(eta/d):", " ".join(f"{np.sqrt(e/d):.5f}" for e in etas))
print("  n ratio on halving eta:", " ".join(f"{r:.3f}" for r in ratios))

# ---- no broadening above the gap, dense spectrum
_, res, piv, _ = cocg(lambda v: E*v, fl, w0, 0.0, 2000)
mr = np.cumsum(res**-2.0)**-0.5
assert res.min() > 0.1 and abs(mr[2000]/mr[500] - 0.5) < 0.02
assert np.all(mr >= s0/d*np.sqrt(m/np.arange(1, 2002)))
print(f"eta=0, w={w0} Ha, 2000 CG steps: min residual={res.min():.3f}, max={res.max():.1f}, "
      f"negative pivots={(piv < 0).sum()}")
print(f"  MR residual k=500: {mr[500]:.5f}, k=2000: {mr[2000]:.5f}, lower bound k=2000: "
      f"{s0/d*np.sqrt(m/2001):.5f}")

# ---- saturation for a resolved discrete spectrum
print(f"N={N}: levels={len(Es)}, spacing at w={spacing(Es):.4f} Ha, "
      f"nearest level {np.abs(Es - w0).min():.4f} Ha away")
for e in (0.08, 0.02, 0.005, 1e-4, 0.0):
    z = w0 + 1j*e if e > 0 else w0
    x, res, _, _ = cocg(lambda v: Es*v, fs, z, EPS, 1000)
    n = len(res) - 1
    assert np.linalg.norm(fs - (Es - z)*x) < 2*EPS and n <= 5*len(Es)
    law = f"{s0*np.log(1/EPS)/e:.0f}" if e > 0 else "unbounded"
    print(f"  eta={e:g} Ha: n={n}, continuum law={law}, max residual={res.max():.1f}")
print("ALL CHECKS PASSED")
```

It prints:

```
Delta=0.1 Ha tau=1.0 Ha w=0.5 Ha (13.606 eV) target=1e-06
a=0.2000 Ha (5.442 eV) b=2.102498 c=1.151249 d=0.951249 s=0.693361 Ha
N=400 w=0.1 Ha: negative pivots in 20 CG steps=0, max residual=1.000
N=400 w=0.5 Ha: negative pivots in 20 CG steps=5, max residual=10.576
breakdown at step 5: w=0.326534 Ha, |pivot|=2e-14 Ha, nearest level (shifted valence levels included) 0.00241 Ha away
  MR residual steps 4,5: 0.243320 0.243320
N=80000: levels=20000, spacing at w=1.49e-04 Ha, Z=1.35180, m=0.5487
Re z, Im z (Ha) | kappa lnR measured_rate | n_Galerkin n_MR n_lower n_upper | max residual
real frequency below the gap (CG)
-0.50  0.000 |    3.72 1.14892 1.14892 |   12   12   12   13 | 1.00
 0.00  0.000 |   10.51 0.63760 0.63760 |   22   21   21   23 | 1.00
 0.10  0.000 |   20.02 0.45461 0.45461 |   30   29   29   32 | 1.00
 0.19  0.000 |  191.25 0.14487 0.14487 |   86   81   80  101 | 1.00
imaginary frequency (COCG)
 0.00  0.100 |    9.41 0.65729 0.65729 |   21   21   20   23 | 1.00
 0.00  0.500 |    4.01 0.88615 0.88615 |   16   16   16   17 | 1.00
 0.00  1.000 |    2.28 1.16560 1.16560 |   12   12   12   13 | 1.00
 0.00  2.000 |    1.44 1.60180 1.60180 |    9    9    9   10 | 1.00
above the gap with broadening (COCG)
 0.50  0.080 |   20.06 0.11447 0.11447 |  122  115  114  127 | 1.32
 0.50  0.040 |   40.07 0.05757 0.05757 |  242  223  222  252 | 2.59
 0.50  0.020 |   80.13 0.02883 0.02883 |  483  433  431  504 | 4.77
 0.50  0.010 |  160.25 0.01442 0.01442 |  966  843  839 1007 | 7.52
 0.50  0.005 |  320.49 0.00721 0.00721 | 1932 1638 1632 2013 | 9.48
  eta/s: 0.11538 0.05769 0.02885 0.01442 0.00721
  law s ln(1/target)/eta: 120 239 479 958 1916
  n ratio on halving eta: 1.984 1.996 2.000 2.000
  eta=0.01 Ha = 0.2721 eV; ln(1/target)=13.8155
at the threshold w=a (COCG)
 0.20  0.080 |   23.80 0.29199 0.29199 |   46   44   44   50 | 1.00
 0.20  0.040 |   47.57 0.20577 0.20577 |   63   61   60   71 | 1.00
 0.20  0.020 |   95.13 0.14525 0.14525 |   88   83   82  100 | 1.00
 0.20  0.010 |  190.25 0.10262 0.10262 |  121  113  111  142 | 1.00
 0.20  0.005 |  380.50 0.07253 0.07253 |  167  153  150  201 | 1.00
  sqrt(eta/d): 0.29000 0.20506 0.14500 0.10253 0.07250
  n ratio on halving eta: 1.370 1.397 1.375 1.380
eta=0, w=0.5 Ha, 2000 CG steps: min residual=0.564, max=4023.1, negative pivots=520
  MR residual k=500: 0.03565, k=2000: 0.01783, lower bound k=2000: 0.01207
N=400: levels=100, spacing at w=0.0298 Ha, nearest level 0.0121 Ha away
  eta=0.08 Ha: n=65, continuum law=120, max residual=1.3
  eta=0.02 Ha: n=71, continuum law=479, max residual=4.8
  eta=0.005 Ha: n=75, continuum law=1916, max residual=9.5
  eta=0.0001 Ha: n=77, continuum law=95791, max residual=23.9
  eta=0 Ha: n=77, continuum law=unbounded, max residual=24.3
ALL CHECKS PASSED
```
